# How a virtual muon pair lowers hydrogen's 1S level

A virtual $\mu^+\mu^-$ pair lowers the 1S level of hydrogen by about 5.1 kHz (5.07 kHz at leading order), and virtual hadrons lower it by about 3.4 kHz, roughly 0.67 of that. The first number follows from a $1/M^2$ law in the loop mass $M$. The second is odd, because the same kind of law applied to a pointlike pion, the lightest charged hadron, gives a ratio of 0.07. The factor 0.67 does not follow from mass scaling. It is a rough empirical input, fixed by the measured $e^+e^-\to$ hadrons cross section.

Units are $\hbar=c=1$ and $e^2=4\pi\alpha$. With $m_r$ the reduced mass, $\kappa=\alpha m_r$ is the inverse Bohr radius, and $\psi=(\kappa^3/\pi)^{1/2}e^{-\kappa r}$.

## Envelope

A pair of mass $M$ exists over distances of order $1/M$. Inside that range the screening is incomplete, and the attraction is stronger than $-\alpha/r$. As a crude estimate, take the extra fraction to be $\alpha/\pi$ throughout, although it really falls with $r$ and is much smaller near $r=1/M$. If $M\gg\kappa$, $\psi$ is constant there, and
$$\Delta E\sim-\frac{\kappa^3}{\pi}\,\frac{\alpha}{\pi}\int_0^{1/M}\frac{\alpha}{r}\,4\pi r^2dr\sim-\frac{\alpha^2\kappa^3}{\pi M^2}.$$
Only $M$ changes between leptons. The electron loop gives $-216676$ kHz at leading order (derived below), so the muon gives $-216676/42753.1=-5.07$ kHz, and the hadrons $0.67\times(-5.07)=-3.4$ kHz.

## The potential

Let the loop turn the photon propagator $1/Q^2$ into $1/[Q^2(1-\Pi)]\approx(1+\Pi)/Q^2$ at spacelike $Q^2$, with $\Pi(0)=0$ because $\alpha$ is defined at large distance. For a static source $Q^2=\mathbf q^2$, and $\delta V(\mathbf q)=-4\pi\alpha\,\Pi(\mathbf q^2)/\mathbf q^2$.

The imaginary part of $\Pi$ follows from a decay rate. A vector particle of mass $\sqrt s$, coupled with strength $c$ to the loop current, has the denominator $M_V^2+Q^2(1-\Pi)$. At $Q^2=-s-i0$ with $s=M_V^2$ this is $s\Pi$, whose imaginary part must equal the Breit–Wigner value $-\sqrt s\,\Gamma$. For decay at rest into fermions with $E=\sqrt s/2$ and momenta $\pm\mathbf p$, the sum over spins and three polarizations is
$$\sum_i\mathrm{Tr}[(\not p+M)\gamma^i(\not p'-M)\gamma^i]=4[-2\mathbf p^2+3(E^2+\mathbf p^2)+3M^2]=4[6E^2-2\mathbf p^2]=4(s+2M^2),$$
using $M^2=E^2-\mathbf p^2$ twice. Averaging over polarizations and multiplying by the two-body factor $|\mathbf p|/(8\pi s)$, with $|\mathbf p|=\sqrt s\,\beta/2$ and $\beta=\sqrt{1-4M^2/s}$,
$$\Gamma=\frac{c^2\sqrt s}{12\pi}R,\qquad R=\Big(1+\frac{2M^2}{s}\Big)\beta .$$
Setting $c^2=4\pi\alpha$ gives $\mathrm{Im}\,\Pi=-\alpha R/3$. For any final state, $R(s)$ is the production cross section in $e^+e^-$ annihilation in units of $4\pi\alpha^2/3s$, at lowest order in $\alpha$.

With $z=-Q^2$, the function $\Pi/z$ is analytic off the cut, regular at $z=0$, and vanishes at infinity, since $\Pi$ grows only logarithmically when $R$ tends to a constant. Cauchy's theorem gives $\Pi/z=\pi^{-1}\int ds\,[-\alpha R/3s]/(s-z)$, that is
$$\Pi(Q^2)=\frac{\alpha}{3\pi}\,Q^2\int\frac{ds\,R(s)}{s(s+Q^2)} .$$
Since $4\pi/(\mathbf q^2+s)$ is the Fourier transform of $e^{-\sqrt s\,r}/r$,
$$\delta V(r)=-\frac{\alpha}{r}\,\frac{\alpha}{3\pi}\int\frac{ds}{s}R(s)\,e^{-\sqrt s\,r}.$$
For a lepton this is the Uehling potential. It is attractive because $R\ge0$.

## The 1S shift

For one Yukawa term, $\langle e^{-\mu r}/r\rangle=4\kappa^3\int_0^\infty r\,e^{-(\mu+2\kappa)r}dr=4\kappa^3/(\mu+2\kappa)^2$. Expanding $(\sqrt s+2\kappa)^{-2}=s^{-1}(1-4\kappa/\sqrt s+\dots)$, the first-order shift is
$$\Delta E=-\frac{4\alpha^2\kappa^3}{3\pi}\Big[\int\frac{R\,ds}{s^2}-4\kappa\int\frac{R\,ds}{s^{5/2}}+\dots\Big].$$
Put $x=4M^2/s$, so that $ds/s^2\to dx/4M^2$ on $[0,1]$ and $s^{-1/2}=\sqrt x/2M$. With $\int\sqrt{1-x}\,dx=\tfrac23$ and $\int x\sqrt{1-x}\,dx=\tfrac23-\tfrac25=\tfrac4{15}$,
$$\int\frac{R\,ds}{s^2}=\frac{1}{4M^2}\Big(\frac23+\frac2{15}\Big)=\frac1{5M^2}.$$
The second integral needs the beta functions $B(\tfrac32,\tfrac32)=\pi/8$ and $B(\tfrac52,\tfrac32)=\pi/16$, and equals $(\pi/8+\pi/32)/8M^3=5\pi/256M^3$. The ratio of the terms is $-4\kappa\cdot5M^2\cdot5\pi/256M^3$, so
$$\Delta E=-\frac{4\alpha^2\kappa^3}{15\pi M^2}\Big[1-\frac{25\pi}{64}\frac{\kappa}{M}+\dots\Big].$$
The envelope, which dropped numerical factors, differs from this by the coefficient $4/15$ of $\alpha^2\kappa^3/\pi M^2$. The leading term is the expectation value of the contact potential $-4\pi\alpha\Pi'(0)\,\delta^3(\mathbf r)$ with $\Pi'(0)=\alpha/15\pi M^2$. For $nS$ it carries $1/n^3$ through $|\psi(0)|^2=\kappa^3/\pi n^3$.

With $\kappa=0.0037269$ MeV, the electron loop gives
$$-\frac{4\,(0.0037269)^3}{15\pi\,(137.036)^2(0.510999)^2}\ \text{MeV}\times2.41799\times10^{17}\ \frac{\text{kHz}}{\text{MeV}}\approx-216676\ \text{kHz}.$$
Dividing by $(m_\mu/m_e)^2=42753.1$ gives $-5.0681$ kHz, or $-2.096\times10^{-11}$ eV. The unexpanded integral gives $-5.0679$ kHz, a change of $-4.33\times10^{-5}$ relative to the contact value, equal to $-1.2272\times0.0037269/105.6584$.

The quantity to be scaled is the contact term. The unexpanded electron-loop value, $-214751$ kHz, is 0.9% smaller in magnitude than the contact value, and scaling it would carry that 0.9% into the muon number. Between the muon and the tau ($-0.0179$ kHz) the unexpanded shifts follow a power $M^{-1.99999}$. The law fails once $\kappa$ is comparable to $M$: for the electron loop in muonic hydrogen $\kappa/m_e=1.356$, and the unexpanded shift is 0.33 of the contact value.

## Neglected effects for the muon loop

For a point nucleus of infinite mass the Dirac 1S radial density is $(2\kappa)^{2\gamma+1}r^{2\gamma}e^{-2\kappa r}/\Gamma(2\gamma+1)$, with $\gamma=\sqrt{1-\alpha^2}$ and $\kappa=\alpha m_e$. Using $\int r^{2\gamma-1}e^{-ar}dr=\Gamma(2\gamma)/a^{2\gamma}$, the Yukawa average is $(\kappa/\gamma)y^{2\gamma}$ with $y=2\kappa/(\mu+2\kappa)$. Dividing by its value at $\gamma=1$ and using $1-\gamma\approx\alpha^2/2$ gives $\gamma^{-1}y^{-2(1-\gamma)}\approx1+\alpha^2[\tfrac12+\ln(\mu/2\kappa)]$. The logarithm averaged with weight $R/s^2$ is 10.84, so the relative correction is $(10.84+0.5)/137.036^2=6.0\times10^{-4}$. This indicates a size only, since recoil and proton structure are ignored in it.

A proton form factor $G(\mathbf q^2)$ multiplies $\delta V(\mathbf q)$. The Fourier transform of $|\psi|^2$ is $16\kappa^4/(4\kappa^2+\mathbf q^2)^2$. The main integral $\int dq\,q^2\kappa^4/(4\kappa^2+q^2)^2$ is of order $\kappa^3$, while the region $q\gtrsim1/r_p$, where $G$ departs from 1, contributes of order $\kappa^4r_p$. The relative change is thus of order $\kappa r_p=1.6\times10^{-5}$; a dipole form factor gives $-1.1\times10^{-5}$.

Higher orders in $\delta V$, from diagonalization in a Slater basis for a model with $M=20\kappa$, amount to $3.4\times10^{-5}$ of the first-order shift. Two-loop terms are of relative order $\alpha/\pi=0.0023$ times a coefficient not computed here, and recoil corrections are also left out. For these reasons the physical muon shift is quoted as $-5.1$ kHz.

## Hadrons

The leading term needs only $\int R\,ds/s^2$, so
$$\rho_{\rm had}=\frac{\Delta E_{\rm had}}{\Delta E_\mu}=5m_\mu^2\int\frac{R_{\rm had}\,ds}{s^2},\qquad 5m_\mu^2=0.055818\ \text{GeV}^2 .$$
The rough input 0.67 means an integral of $12$ GeV$^{-2}$, the same as that of a lepton of mass $m_\mu/\sqrt{0.67}=129$ MeV. Then $\Delta E_{\rm had}=0.67\times(-5.068)=-3.4$ kHz, or $-1.4\times10^{-11}$ eV, and muons and hadrons together give $-8.5$ kHz.

For pointlike pions the decay amplitude is $c\,(p-p')\cdot\epsilon$, the polarization sum is $4\mathbf p^2=s\beta^2$, and $\Gamma=[\sqrt s\beta/16\pi s]\,c^2s\beta^2/3$, so $R=\beta^3/4$. Then $\int R\,ds/s^2=\tfrac14\cdot\tfrac25/4m_\pi^2=1/40m_\pi^2$, and the ratio is $m_\mu^2/8m_\pi^2=0.07$ for the rough mass $0.14$ GeV. In the contact term a spinless loop is eight times weaker than a spin-½ loop of equal mass ($1/40$ against $1/5$), and the pointlike pion accounts for about a tenth of the input.

Vector resonances can supply most of the input. The $\rho$ decays to two pions, so its term replaces the pointlike pion term and is not added to it. A narrow state, $R=A\,\delta(s-M_V^2)$, gives $\Pi=(e^2/g^2)\,Q^2/(Q^2+M_V^2)$, where $e^2/g^2\equiv\alpha A/3\pi M_V^2$ defines $g$. Between two electrons the extra interaction is $e^2\Pi/Q^2=(e^2/g)^2/(Q^2+M_V^2)$, which is the exchange of a vector with coupling $c=e^2/g$. The width formula with $R=1$ for light electrons gives $\Gamma_{ee}=(4\pi\alpha)^2M_V/12\pi g^2=4\pi\alpha^2M_V/3g^2$, so $e^2/g^2=3\Gamma_{ee}/\alpha M_V$. Equating the two forms, $A=9\pi\Gamma_{ee}M_V/\alpha^2$ and
$$\int\frac{R\,ds}{s^2}=\frac{A}{M_V^4}=\frac{9\pi\Gamma_{ee}}{\alpha^2M_V^3}.$$
With rough measured sizes for the $\rho$, $M_V=0.78$ GeV and $\Gamma_{ee}=7$ keV, this is $9\pi(7\times10^{-6})(137.036)^2/0.78^3=7.83$ GeV$^{-2}$, a ratio of $0.055818\times7.83=0.437$. The $\omega$ (0.78 GeV, 0.6 keV) and $\phi$ (1.0 GeV, 1.3 keV), equally rough, give 0.0375 and 0.0385. At high $s$, free quarks in three colours give $R=3\sum q_f^2$, which is 2 for $u,d,s$ and $4/3$ more for charm. A constant $R$ above $s_0$ integrates to $R/s_0$; chosen round thresholds $\sqrt{s_0}=1.2$ and $4$ GeV give $0.055818\,[2/1.2^2+(4/3)/4^2]=0.0822$. With the charm resonances and the bottom quark left out, the sum is $0.437+0.0375+0.0385+0.0822=0.595$.

The $\rho$ is not narrow; its total width is roughly $\Gamma=0.15$ GeV. A broad version takes $R=(\beta^3/4)|F|^2$ with
$$F=\frac{NM_\rho^2}{M_\rho^2-s-iM_\rho\Gamma(s)},\qquad\Gamma(s)=\Gamma\Big(\frac{p}{p_0}\Big)^3\frac{M_\rho}{\sqrt s},$$
where $p$ is the pion momentum, $p_0$ and $\beta_0$ are values at $s=M_\rho^2$, and the cube models $p$-wave decay. As $\Gamma\to0$, $[(M_\rho^2-s)^2+M_\rho^2\Gamma^2]^{-1}\to(\pi/M_\rho\Gamma)\,\delta(s-M_\rho^2)$. Matching $\beta_0^3N^2\pi M_\rho^3/4\Gamma$ to $A$ gives $N^2=36\Gamma_{ee}\Gamma/\alpha^2M_\rho^2\beta_0^3$, so $N=1.2$. At the peak $|F|=NM_\rho/\Gamma$, far above the pointlike value 1. Quadrature gives $9.27$ GeV$^{-2}$, a ratio of 0.518, and a total of $0.595-0.437+0.518=0.676$. That the increase comes from the low-energy tail under the weight $1/s^2$ is a conjecture; the integral was not split. The pion charge requires $F(0)=1$, whereas this form, with $\Gamma(s)$ set to zero below the two-pion threshold, has $F(0)=N=1.2$, so it probably overweights that tail. For the broad $\rho$ term alone the $\kappa/\sqrt s$ correction to the contact value is $-2.3\times10^{-5}$.

## Comparison

For the muon, scaling and the unexpanded first-order integral agree to $4\times10^{-5}$ of the value. For hadrons the two versions of the model give about 0.6 and 0.7, or $-3.0$ and $-3.4$ kHz, against $-3.4$ kHz from the input. The closeness of the broad version carries no weight given its inputs and its wrong $F(0)$; the numerical check asserts agreement with 0.67 only within 15%. The model makes the factor plausible and attributes most of it to the $\rho$, but does not derive it.

Both shifts have the form of a proton-size effect. With $G=1-r_p^2\mathbf q^2/6$, $\delta V(\mathbf q)=-4\pi\alpha(G-1)/\mathbf q^2=\tfrac{2\pi}{3}\alpha r_p^2$, and multiplying by $\kappa^3/\pi$ gives $\tfrac23\alpha\kappa^3r_p^2$; the dipole form with $r_p=0.8407$ fm gives $1105.4$ kHz. The product $G(1+\Pi)$ has slope $-r_p^2/6+\Pi'(0)$, so the loop acts as
$$\delta r^2=-6\Pi'(0)=-\frac{2\alpha}{5\pi}\Big(\frac{197.327\ \text{MeV fm}}{105.6584\ \text{MeV}}\Big)^2=-0.00324\ \text{fm}^2$$
for the muon, and $0.67$ of this, about $-0.0022$ fm$^2$, for hadrons. At this order both effects scale as $|\psi(0)|^2$, so hydrogen $S$-level energies fix only $r_p^2+\delta r^2$. If $r_p$ is to mean the slope of $G$ alone, the loop terms must be calculated and removed before it is quoted.

The numerical check obtains the lepton shifts by momentum-space quadrature of the Feynman-parameter loop and by radial quadrature, and tests the spin-½ $R$ against explicit gamma-matrix traces.

## Table of computed values

```
1/alpha = 137.036 
alpha/pi = 0.00232 
m_e = 0.510999 MeV
m_mu = 105.6584 MeV
m_tau = 1776.9 MeV
m_p = 938.2721 MeV
m_r = 0.5107208 MeV
kappa = 0.0037269 MeV
hbar c = 197.327 MeV fm
1 MeV / h = 2.41799e+17 kHz
(m_mu/m_e)^2 = 42753.1 
electron loop, contact = -216676 kHz
electron loop, full Uehling = -214751 kHz
25 pi/64 = 1.2272 
electron loop full/contact - 1 = -0.00888 
muon loop, scaled contact = -5.0681 kHz
muon loop, scaled contact = -2.096e-11 eV
muon loop, full Uehling = -5.0679 kHz
muon loop full/contact - 1 = -4.33e-05 
tau loop, full Uehling = -0.0179 kHz
mass exponent muon to tau = -1.99999 
muonic H kappa/m_e = 1.356 
muonic H electron loop full/contact = 0.33 
mean ln(sqrt(s)/2kappa), muon loop = 10.84 
Dirac relative correction, muon loop = 0.000604 
proton radius = 0.8407 fm
kappa r_p = 1.59e-05 
form-factor relative correction, muon loop = -1.1e-05 
higher order/first order, model M = 20 kappa = 3.4e-05 
proton size shift 1S = 1105.4 kHz
rho_had, rough input = 0.67 
hadronic shift = -3.4 kHz
hadronic shift = -1.4e-11 eV
muon + hadronic shift = -8.46 kHz
effective lepton mass = 129 MeV
delta r^2 muon = -0.00324 fm^2
delta r^2 hadronic = -0.00217 fm^2
5 m_mu^2 = 0.055818 GeV^2
integral R/s^2 implied by input = 12 GeV^-2
rough: m_pi = 0.14 GeV, rho width = 0.15 GeV
pointlike pion ratio = 0.0712 
rho (rough M = 0.78 GeV, Gee = 7.0 keV): integral = 7.83 GeV^-2, ratio = 0.437
omega (rough M = 0.78 GeV, Gee = 0.6 keV): integral = 0.671 GeV^-2, ratio = 0.0375
phi (rough M = 1.0 GeV, Gee = 1.3 keV): integral = 0.69 GeV^-2, ratio = 0.0385
continuum (R = 2 above 1.2 GeV, +4/3 above 4.0 GeV): ratio = 0.0822
broad rho F(0) = N = 1.2 
broad rho integral = 9.27 GeV^-2
broad rho ratio = 0.518 
broad rho full/contact - 1 = -2.3e-05 
model total, narrow rho = 0.595 
model total, broad rho = 0.676 
model shift, narrow rho = -3.02 kHz
model shift, broad rho = -3.42 kHz
```
